# Density deficit of a copper film from its X-ray critical angle: a program that tests the result

```python
# Result under test: at one X-ray wavelength and one composition,
#   density_film / density_bulk = sin(theta_film)^2 / sin(theta_bulk)^2,
# where theta is the grazing critical angle and absorption is neglected.
# Atomic units: permittivity = 1 - 4 pi n / omega^2, with n the density of
# scattering electrons and omega the photon energy.
# F = Z + f' is the number of scattering electrons per atom; f'' is absorption.
# Lengths in the reflectivity calculation are in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
light_speed_au = 1 / sc.fine_structure
atomic_mass_g = sc.atomic_mass * 1e3

# Inputs: the two angles, and rough atomic data for copper
angle_bulk, angle_film = 0.400, 0.380
photon_ev = 8050.0
Z, f_prime, f_second, molar_mass = 29, -2.0, 0.6, 63.55
F = Z + f_prime
loss_ratio = f_second / F
omega = photon_ev / hartree_ev
wavelength = sc.h * sc.c / (photon_ev * sc.e) * 1e9
k = 2 * np.pi / wavelength


def sin2(angle_deg):
    return np.sin(np.radians(angle_deg)) ** 2


def electron_density_au(angle_deg):
    return omega**2 * sin2(angle_deg) / (4 * np.pi)


def mass_density(n_au, electrons_per_atom):
    atoms_per_cm3 = n_au / bohr_nm**3 * 1e21 / electrons_per_atom
    return atoms_per_cm3 * molar_mass * atomic_mass_g


ratio = sin2(angle_film) / sin2(angle_bulk)
deficit = 1 - ratio
n_bulk = electron_density_au(angle_bulk)
n_film = electron_density_au(angle_film)
rho_bulk = mass_density(n_bulk, F)
rho_film = mass_density(n_film, F)
assert abs(rho_bulk - 9.0) < 0.3  # rough known density of copper

# Driven electron: integrate from rest and project on the drive.
# Ten drive periods hold one free period, so the free motion drops out.
binding = 0.1
duration = 20 * np.pi


def driven(t, y):
    return [y[1], -binding**2 * y[0] - np.cos(t), y[0] * np.cos(t)]


motion = solve_ivp(driven, (0, duration), [0, 0, 0], rtol=1e-10, atol=1e-12)
amplitude = 2 * motion.y[2, -1] / duration
assert abs(amplitude - 1 / (1 - binding**2)) < 1e-6
assert abs(amplitude - 1) < 0.02

# Field E, field B and current J of one plane wave: eigenfrequencies
# give the index c k / omega, and Snell's law then gives the angle.
for n_au, angle in ((n_bulk, angle_bulk), (n_film, angle_film)):
    ck = light_speed_au * (omega / light_speed_au)
    matrix = np.array([[0, 1j * ck, -4 * np.pi], [1j * ck, 0, 0], [n_au, 0, 0]])
    frequency = np.max(np.abs(np.linalg.eigvals(matrix).imag))
    snell_angle = np.degrees(np.arccos(ck / frequency))
    assert abs(snell_angle / angle - 1) < 1e-4


def reflectivity(angle_deg, layers, loss=loss_ratio):
    """Layers from top to bottom: (1 - permittivity, thickness, roughness)."""
    s2 = sin2(np.asarray(angle_deg, dtype=float))
    q = [k * np.sqrt(s2 + 0j)]
    q += [k * np.sqrt(s2 - u * (1 - 1j * loss)) for u, _, _ in layers]
    total = 0
    for j in range(len(layers) - 1, -1, -1):
        r = (q[j] - q[j + 1]) / (q[j] + q[j + 1])
        r = r * np.exp(-2 * q[j] * q[j + 1] * layers[j][2] ** 2)
        if j == len(layers) - 1:
            total = r
        else:
            phase = np.exp(2j * q[j + 1] * layers[j][1])
            total = (r + total * phase) / (1 + r * total * phase)
    return np.abs(total) ** 2


# Lossless edge of total reflection, found by bisection on reflectivity
u_bulk = 4 * np.pi * n_bulk / omega**2


def total_reflection_edge(u):
    low, high = 0.2, 0.6
    for _ in range(60):
        middle = (low + high) / 2
        if 1 - reflectivity(middle, [(u, 0, 0)], loss=0) > 1e-6:
            high = middle
        else:
            low = middle
    return (low + high) / 2


edge_bulk = total_reflection_edge(u_bulk)
edge_film = total_reflection_edge(u_bulk * (1 - deficit))
assert abs(edge_bulk - angle_bulk) < 1e-6
assert abs(edge_film - angle_film) < 1e-6

# Edge read at the steepest fall of reflectivity, with absorption
angles = np.arange(0.30, 0.46, 2e-5)


def steepest(layers):
    slope = np.gradient(reflectivity(angles, layers), angles)
    return angles[np.argmin(slope)]


u_film = u_bulk * ratio
read_bulk = steepest([(u_bulk, 0, 0)])
read_film = steepest([(u_film, 0, 0)])


def apparent_deficit(reading):
    return 1 - sin2(reading) / sin2(read_bulk)


deficit_absorbing = apparent_deficit(read_film)
assert abs(deficit_absorbing - deficit) < 5e-4  # limited by the angle grid

# Film on silicon; 1 - permittivity relative to bulk copper is rough
thickness, roughness, oxide = 100.0, 1.0, 3.0
silicon_relative, oxide_relative = 0.31, 0.65
u_si, u_ox = silicon_relative * u_bulk, oxide_relative * u_bulk
read_thin = steepest([(u_film, thickness, 0), (u_si, 0, 0)])
read_rough = steepest([(u_film, thickness, roughness), (u_si, 0, roughness)])
read_oxide = steepest([(u_ox, oxide, roughness),
                       (u_film, thickness, roughness), (u_si, 0, roughness)])

# Periodic metal/void stack: exact lossless edge is the lowest band edge
q_critical = k * np.sqrt(u_bulk)


def layered_deficit(period):
    void, metal = deficit * period, (1 - deficit) * period

    def half_trace_minus_one(q_void):
        q_metal = np.sqrt(q_void**2 - q_critical**2 + 0j)
        mix = (q_void**2 + q_metal**2) / (2 * q_void * q_metal)
        value = (np.cos(q_metal * metal) * np.cos(q_void * void)
                 - mix * np.sin(q_metal * metal) * np.sin(q_void * void))
        return value.real - 1

    q_edge = brentq(half_trace_minus_one, 1e-6 * q_critical,
                    (1 - 1e-7) * q_critical, xtol=1e-13)
    return 1 - (q_edge / q_critical) ** 2


fine, coarse = layered_deficit(2.0), layered_deficit(20.0)
assert abs(fine - deficit) < 2e-3
assert deficit - 1e-7 < fine < coarse

# Angle errors and composition
angle_error, rounding = 0.005, 0.0005
low_error = 1 - sin2(angle_film + angle_error) / sin2(angle_bulk)
high_error = 1 - sin2(angle_film - angle_error) / sin2(angle_bulk)
offset_error = 1 - sin2(angle_film + angle_error) / sin2(angle_bulk + angle_error)
low_round = 1 - sin2(angle_film + rounding) / sin2(angle_bulk - rounding)
high_round = 1 - sin2(angle_film - rounding) / sin2(angle_bulk + rounding)
carbon = 0.05
mean_F = (1 - carbon) * F + carbon * 6
mean_mass = (1 - carbon) * molar_mass + carbon * 12.011
carbon_deficit = 1 - ratio * (F / molar_mass) / (mean_F / mean_mass)

# Depths over which the intensity falls to 1/e in the film
depth_grazing = 1 / (2 * k * np.sqrt(u_film))
depth_edge = 1 / (2 * k * np.sqrt(1j * loss_ratio * u_film).imag)

print(f"Critical angle, bulk and film: {angle_bulk:.3f}, {angle_film:.3f} degree")
print(f"Photon energy: {photon_ev:.0f} eV")
print(f"Wavelength: {wavelength:.4f} nm")
print(f"Rough f', f'': {f_prime:.1f}, {f_second:.1f} electrons per atom")
print(f"Scattering electrons per atom F: {F:.1f}")
print(f"Molar mass used: {molar_mass:.2f} g/mol")
print(f"sin^2 of angle, bulk: {sin2(angle_bulk):.4e}")
print(f"sin^2 of angle, film: {sin2(angle_film):.4e}")
print(f"Index decrement, bulk: {1 - np.sqrt(1 - u_bulk):.3e}")
print(f"Index decrement, film: {1 - np.sqrt(1 - u_film):.3e}")
print(f"Plasma energy, bulk: {photon_ev * np.sqrt(u_bulk):.2f} eV")
print(f"Plasma energy, film: {photon_ev * np.sqrt(u_film):.2f} eV")
print(f"Density ratio film/bulk: {ratio:.5f}")
print(f"Density deficit: {100 * deficit:.3f} percent")
print(f"Small-angle deficit: {100 * (1 - (angle_film / angle_bulk)**2):.3f} percent")
print(f"First-order deficit: {200 * (1 - angle_film / angle_bulk):.2f} percent")
print(f"Electron density, bulk: {n_bulk / bohr_nm**3:.0f} per nm^3")
print(f"Electron density, film: {n_film / bohr_nm**3:.0f} per nm^3")
print(f"Same, bulk: {n_bulk / bohr_nm**3 / 1000:.3f} per cubic angstrom")
print(f"Same, film: {n_film / bohr_nm**3 / 1000:.3f} per cubic angstrom")
print(f"Mass density, bulk: {rho_bulk:.2f} g/cm^3")
print(f"Mass density, film: {rho_film:.2f} g/cm^3")
print(f"Bulk density if f' is ignored: {mass_density(n_bulk, Z):.2f} g/cm^3")
print(f"Binding/drive frequency in motion test: {binding:.1f}")
print(f"Driven amplitude / free amplitude: {amplitude:.5f}")
print(f"Lossless edge found, bulk: {edge_bulk:.5f} degree")
print(f"Lossless edge found, film: {edge_film:.5f} degree")
print(f"Absorption ratio f''/F: {loss_ratio:.4f}")
print(f"Steepest fall with absorption, bulk: {read_bulk:.4f} degree")
print(f"Steepest fall with absorption, film: {read_film:.4f} degree")
print(f"Deficit from these readings: {100 * deficit_absorbing:.2f} percent")
print(f"Depth in film, limit of zero angle: {depth_grazing:.2f} nm")
print(f"Depth in film at edge, with absorption: {depth_edge:.1f} nm")
print(f"Film thickness, roughness, oxide: {thickness:.0f}, {roughness:.0f}, {oxide:.0f} nm")
print(f"1-permittivity relative to Cu, Si: {silicon_relative:.2f}")
print(f"1-permittivity relative to Cu, oxide: {oxide_relative:.2f}")
print(f"Reading, finite film on Si: {read_thin:.4f} degree")
print(f"Deficit, finite film on Si: {100 * apparent_deficit(read_thin):.2f} percent")
print(f"Deficit, roughness added: {100 * apparent_deficit(read_rough):.2f} percent")
print(f"Deficit, oxide also added: {100 * apparent_deficit(read_oxide):.2f} percent")
print(f"Film angle error considered: {angle_error:.3f} degree")
print(f"Deficit range from it: {100 * low_error:.2f} to {100 * high_error:.2f} percent")
print(f"Deficit if both angles shift up by it: {100 * offset_error:.2f} percent")
print(f"Rounding half-width of each angle: {rounding:.4f} degree")
print(f"Deficit range from rounding: {100 * low_round:.2f} to {100 * high_round:.2f} percent")
print(f"Carbon content considered: {100 * carbon:.0f} atomic percent")
print(f"Mass deficit with carbon: {100 * carbon_deficit:.2f} percent")
print(f"Apparent deficit, 2 nm void period: {100 * fine:.3f} percent")
print(f"Apparent deficit, 20 nm void period: {100 * coarse:.2f} percent")
print("PASS")
```

Running it gives:

```
Critical angle, bulk and film: 0.400, 0.380 degree
Photon energy: 8050 eV
Wavelength: 0.1540 nm
Rough f', f'': -2.0, 0.6 electrons per atom
Scattering electrons per atom F: 27.0
Molar mass used: 63.55 g/mol
sin^2 of angle, bulk: 4.8738e-05
sin^2 of angle, film: 4.3986e-05
Index decrement, bulk: 2.437e-05
Index decrement, film: 2.199e-05
Plasma energy, bulk: 56.20 eV
Plasma energy, film: 53.39 eV
Density ratio film/bulk: 0.90250
Density deficit: 9.750 percent
Small-angle deficit: 9.750 percent
First-order deficit: 10.00 percent
Electron density, bulk: 2291 per nm^3
Electron density, film: 2067 per nm^3
Same, bulk: 2.291 per cubic angstrom
Same, film: 2.067 per cubic angstrom
Mass density, bulk: 8.95 g/cm^3
Mass density, film: 8.08 g/cm^3
Bulk density if f' is ignored: 8.34 g/cm^3
Binding/drive frequency in motion test: 0.1
Driven amplitude / free amplitude: 1.01010
Lossless edge found, bulk: 0.40000 degree
Lossless edge found, film: 0.38000 degree
Absorption ratio f''/F: 0.0222
Steepest fall with absorption, bulk: 0.4012 degree
Steepest fall with absorption, film: 0.3811 degree
Deficit from these readings: 9.75 percent
Depth in film, limit of zero angle: 1.85 nm
Depth in film at edge, with absorption: 17.5 nm
Film thickness, roughness, oxide: 100, 1, 3 nm
1-permittivity relative to Cu, Si: 0.31
1-permittivity relative to Cu, oxide: 0.65
Reading, finite film on Si: 0.3874 degree
Deficit, finite film on Si: 6.74 percent
Deficit, roughness added: 6.76 percent
Deficit, oxide also added: 10.07 percent
Film angle error considered: 0.005 degree
Deficit range from it: 7.36 to 12.11 percent
Deficit if both angles shift up by it: 9.63 percent
Rounding half-width of each angle: 0.0005 degree
Deficit range from rounding: 9.29 to 10.21 percent
Carbon content considered: 5 atomic percent
Mass deficit with carbon: 9.91 percent
Apparent deficit, 2 nm void period: 9.771 percent
Apparent deficit, 20 nm void period: 12.18 percent
PASS
```
